# A Job Plot Maximum Need Not Give a Complex's Stoichiometry: a numerical check

```python
# Result under test: the maximum of a Job plot gives the stoichiometry of a
# single complex, but with coexisting ML and ML2 it can lie at another ratio.
# Symbols: x = ligand fraction of the fixed total concentration C;
# m, l = free metal and ligand; b1 = K1, b2 = K1*K2 (overall constants);
# r = e2/e1 = ratio of blank-corrected molar absorptivities of ML2 and ML.
# Concentrations are in umol/L, so constants are in L/umol inside the program.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def species(c_metal, c_ligand, b1, b2):
    """Free metal, free ligand, ML and ML2 from the two mass balances."""
    def ligand_excess(l):
        bound = c_metal * (b1*l + 2*b2*l*l) / (1 + b1*l + b2*l*l)
        return l + bound - c_ligand
    l = brentq(ligand_excess, 0.0, c_ligand, xtol=1e-14, rtol=1e-15)
    m = c_metal / (1 + b1*l + b2*l*l)
    return m, l, b1*m*l, b2*m*l*l


def peak(curve):
    """Global maximum of a curve on 0 < x < 1: grid, then refinement."""
    grid = np.linspace(0.005, 0.995, 100)
    i = int(np.argmax([curve(x) for x in grid]))
    low, high = grid[max(i-1, 0)], grid[min(i+1, len(grid)-1)]
    return minimize_scalar(lambda x: -curve(x), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-9}).x


def job_peak(total, b1, b2, e1, e2):
    def curve(x):
        s = species(total*(1-x), total*x, b1, b2)
        return (e1*s[2] + e2*s[3]) / total
    return peak(curve)


def ratio_for_peak(x, total, b1, b2):
    """Derived absorptivity ratio that makes the signal stationary at x."""
    m, l, _, _ = species(total*(1-x), total*x, b1, b2)
    return b1*(l - m + 3*b2*m*l*l) / (b2*l*(2*m + 2*b1*m*l - l))


# --- A single complex obeys the textbook rule at any binding strength ---
def single_complex(x, p, q, strength):
    top = min((1-x)/p, x/q)
    return brentq(lambda c: strength*(1-x-p*c)**p*(x-q*c)**q - c,
                  0.0, top, xtol=1e-15, rtol=1e-15)


for p, q in [(1, 1), (1, 2), (2, 3)]:
    for strength in [0.5, 30.0, 1000.0]:
        found = peak(lambda x: single_complex(x, p, q, strength))
        assert abs(found - q/(p+q)) < 1e-5

# --- Stationarity condition, by symbolic differentiation ---
M, L, B1, B2, E1, E2 = sp.symbols("M L B1 B2 E1 E2", positive=True)
S = E1*B1*M*L + E2*B2*M*L**2
c_M = M + B1*M*L + B2*M*L**2
c_L = L + B1*M*L + 2*B2*M*L**2
G = c_M + c_L
determinant = sp.diff(S, M)*sp.diff(G, L) - sp.diff(S, L)*sp.diff(G, M)
free_form = (E1*B1*(L-M) + E2*B2*L*(L-2*M)
             + B1*B2*M*L**2*(3*E1-2*E2))
total_form = (E1*B1*(c_L-c_M) + E2*B2*L*(c_L-2*c_M)
              + B1*B2*M*L**2*(2*E1-E2))
assert sp.expand(determinant - free_form) == 0
assert sp.expand(determinant - total_form) == 0

# --- Bounds on the peak, tested on random equilibria ---
rng = np.random.default_rng(4)
for _ in range(40):
    t1 = 10**rng.uniform(-1, 3)
    t2 = t1**2 * 10**rng.uniform(-2, 1)
    low_r, high_r = rng.uniform(0.05, 1.95), rng.uniform(2.05, 10)
    assert job_peak(1.0, t1, t2, 1.0, low_r) < 2/3 + 1e-6
    assert job_peak(1.0, t1, t2, 1.0, high_r) > 1/2 - 1e-6
    assert 1/2 < job_peak(1.0, t1, t2, 1.0, 2.0) < 2/3
    assert job_peak(1.0, t1, t2, 1.0, 0.0) < 1/2
    assert job_peak(1.0, t1, t2, 0.0, 1.0) > 2/3

# --- Worked example: rough regime of Mn(II) with the dye PAR near pH 8 ---
K1_molar, K2_molar = 3.0e5, 1.0e5       # L/mol, conditional, round values
K1, K2 = K1_molar*1e-6, K2_molar*1e-6   # L/umol
b1, b2 = K1, K1*K2
C = 50.0                                 # umol/L
path = 1.0                               # cm
eps_M, eps_L, eps_ML = 0.0, 2000.0, 27000.0   # L/(mol cm)
target = 0.6
e1 = eps_ML - eps_M - eps_L
r_design = ratio_for_peak(target, C, b1, b2)
e2 = round(r_design*e1, -2)
eps_ML2 = e2 + eps_M + 2*eps_L
r = e2/e1


def raw_absorbance(x):
    m, l, ml, ml2 = species(C*(1-x), C*x, b1, b2)
    return path*1e-6*(eps_M*m + eps_L*l + eps_ML*ml + eps_ML2*ml2)


def corrected(x):
    return raw_absorbance(x) - path*1e-6*C*(eps_M*(1-x) + eps_L*x)


for x in [0.2, 0.5, 0.8]:
    s = species(C*(1-x), C*x, b1, b2)
    assert abs(corrected(x) - path*1e-6*(e1*s[2] + e2*s[3])) < 1e-11

x_exact_design = job_peak(C, b1, b2, 1.0, r_design)
assert abs(x_exact_design - target) < 1e-5
x_peak = peak(corrected)
assert abs(x_peak - target) < 5e-4
x_raw = peak(raw_absorbance)
m0, l0, ml0, ml20 = species(C*(1-x_peak), C*x_peak, b1, b2)
metal_total = C*(1-x_peak)
assert min(ml0, ml20)/metal_total > 0.1
bound_ratio = (ml0 + 2*ml20)/(ml0 + ml20)
steps = np.arange(1, 10)/10
assert abs(steps[np.argmax([corrected(x) for x in steps])] - target) < 1e-12

# Controls: remove one complex and keep everything else.
x_no_ML2 = job_peak(C, b1, 0.0, e1, e2)
x_no_ML = job_peak(C, 0.0, b2, e1, e2)
assert abs(x_no_ML2 - 1/2) < 1e-5 and abs(x_no_ML - 2/3) < 1e-5

# Same solutions seen at wavelengths with other absorptivity ratios.
half = species(C/2, C/2, b1, b2)
r_half = 2*half[2]/(C/2 + half[2])
third = species(C/3, 2*C/3, b1, b2)
r_two_thirds = 2 + (C/3)/third[3]
x_half = job_peak(C, b1, b2, 1.0, r_half)
x_two_thirds = job_peak(C, b1, b2, 1.0, r_two_thirds)
assert abs(x_half - 1/2) < 1e-5 and abs(x_two_thirds - 2/3) < 1e-5
x_only_ML = job_peak(C, b1, b2, 1.0, 0.0)
x_equal = job_peak(C, b1, b2, 1.0, 1.0)
x_additive = job_peak(C, b1, b2, 1.0, 2.0)
x_only_ML2 = job_peak(C, b1, b2, 0.0, 1.0)
ordered = [x_only_ML, x_half, x_equal, x_peak, x_additive,
           x_two_thirds, x_only_ML2]
assert np.all(np.diff(ordered) > 0)

# Other total concentrations and the two limits.
totals = [5.0, 50.0, 500.0]
x_totals = [job_peak(t, b1, b2, e1, e2) for t in totals]
assert np.all(np.diff(x_totals) > 0.005)
assert abs(job_peak(1e-3, b1, b2, e1, e2) - 1/2) < 1e-3
assert r > 1.5 and abs(job_peak(1e8, b1, b2, e1, e2) - 2/3) < 1e-3
r_low = 1.2
k = K2/K1
y = max(np.roots([k*(3-2*r_low), -2*r_low*k, -1.0]).real)
nbar = (y + 2*k*y*y)/(1 + y + k*y*y)
x_limit = nbar/(1+nbar)
x_limit_direct = job_peak(1e7, b1, b2, 1.0, r_low)
assert abs(x_limit_direct - x_limit) < 1e-3

# --- Sizes of neglected effects, with rough laboratory conditions ---
buffer_uM = 1.0e4
capacity = np.log(10)*buffer_uM/4       # half-neutralized buffer, umol/L per pH


def ph_drop(x):
    s = species(C*(1-x), C*x, b1, b2)
    return (s[2] + 2*s[3])/capacity     # one proton per bound ligand


def signal_with_ph(x):
    f = 10**(-ph_drop(x))
    s = species(C*(1-x), C*x, b1*f, b2*f*f)
    return e1*s[2] + e2*s[3]


shift_ph = peak(signal_with_ph) - x_peak
max_ph_drop = max(ph_drop(x) for x in np.linspace(0.01, 0.99, 99))

T, dT, enthalpy = 298.15, 2.0, -4.0e4   # K, K, J/mol per binding step
f_T = np.exp(-enthalpy/const.R*(1/(T+dT) - 1/T))
shift_T = job_peak(C, b1*f_T, b2*f_T**2, e1, e2) - x_peak

purity = 0.95


def signal_impure(x):
    s = species(C*(1-x), purity*C*x, b1, b2)
    return e1*s[2] + e2*s[3]


shift_purity = peak(signal_impure) - x_peak
trials = [job_peak(C, K1*a, K1*a*K2*b, e1, e2)
          for a in (0.5, 2.0) for b in (0.5, 2.0)]

salt, water_permittivity = 0.1, 78.4    # mol/L, relative
thermal = const.epsilon_0*water_permittivity*const.k*T
debye = (const.e**3*np.sqrt(2000*const.N_A)
         / (8*np.pi*np.log(10)*thermal**1.5))


def davies(ionic):
    return np.sqrt(ionic)/(1+np.sqrt(ionic)) - 0.3*ionic


# Bound: all solute as a 2:1 salt; charges +2 and -2 combine to zero.
delta_logK = 8*debye*abs(davies(salt + 3*C*1e-6) - davies(salt))
pH, pK_hydrolysis = 8.0, 10.6
hydrolysis = 10**(pH - pK_hydrolysis)

resolution = 0.002
top = corrected(x_peak)
edge_low = brentq(lambda x: corrected(x) - top + resolution, 0.3, x_peak)
edge_high = brentq(lambda x: corrected(x) - top + resolution, x_peak, 0.9)

print(f"K1 = {K1_molar:.1e}, K2 = {K2_molar:.1e} L/mol")
print(f"C = {C:.0f} umol/L, path = {path:.0f} cm")
print(f"eps M, L = {eps_M:.0f}, {eps_L:.0f} L/(mol cm)")
print(f"eps ML, ML2 = {eps_ML:.0f}, {eps_ML2:.0f} L/(mol cm)")
print(f"corrected e1, e2 = {e1:.0f}, {e2:.0f} L/(mol cm)")
print(f"design ratio r = {r_design:.4f}; rounded r = {r:.4f}")
print(f"peak x = {x_peak:.4f}; corrected absorbance = {top:.4f}")
print(f"peak x without blank correction = {x_raw:.4f}")
print(f"at peak: c_M = {metal_total:.2f}, c_L = {C*x_peak:.2f} umol/L")
print(f"at peak: free M = {m0:.2f}, free L = {l0:.2f} umol/L")
print(f"at peak: ML = {ml0:.2f}, ML2 = {ml20:.2f} umol/L")
print(f"bound L per complexed M at peak = {bound_ratio:.3f}")
print("x, ML (umol/L), ML2 (umol/L), corrected absorbance:")
for x in steps:
    s = species(C*(1-x), C*x, b1, b2)
    print(f"  {x:.1f}  {s[2]:6.2f}  {s[3]:6.2f}  {corrected(x):.4f}")
print(f"control without ML2: peak x = {x_no_ML2:.4f}")
print(f"control without ML: peak x = {x_no_ML:.4f}")
print(f"same solutions, only ML absorbs: x = {x_only_ML:.4f}")
print(f"same solutions, r = {r_half:.4f}: x = {x_half:.4f}")
print(f"same solutions, r = 1: x = {x_equal:.4f}")
print(f"same solutions, r = 2: x = {x_additive:.4f}")
print(f"same solutions, r = {r_two_thirds:.4f}: x = {x_two_thirds:.4f}")
print(f"same solutions, only ML2 absorbs: x = {x_only_ML2:.4f}")
for t, xt in zip(totals, x_totals):
    print(f"C = {t:.0f} umol/L: peak x = {xt:.4f}")
print(f"high-C limit for r = {r_low}: formula {x_limit:.4f}")
print(f"  direct search at high C: {x_limit_direct:.4f}")
print(f"buffer = {buffer_uM/1000:.0f} mmol/L; max pH drop = {max_ph_drop:.4f}")
print(f"peak shift from pH drop = {shift_ph:+.5f}")
print(f"temperature +{dT:.0f} K, {enthalpy/1000:.0f} kJ/mol per step:")
print(f"  peak shift = {shift_T:+.5f}")
print(f"ligand purity {100*purity:.0f} %: peak shift = {shift_purity:+.4f}")
print("K1 and K2 each halved or doubled:")
print(f"  peak x from {min(trials):.4f} to {max(trials):.4f}")
print(f"salt {salt} mol/L: log10 K change below {delta_logK:.1e}")
print(f"MnOH+/Mn2+ at pH {pH:.0f}, pK {pK_hydrolysis}: {hydrolysis:.4f}")
print(f"within {resolution} absorbance of top:")
print(f"  x from {edge_low:.3f} to {edge_high:.3f}")
print("verified")
```

It prints:

```
K1 = 3.0e+05, K2 = 1.0e+05 L/mol
C = 50 umol/L, path = 1 cm
eps M, L = 0, 2000 L/(mol cm)
eps ML, ML2 = 27000, 45600 L/(mol cm)
corrected e1, e2 = 25000, 41600 L/(mol cm)
design ratio r = 1.6627; rounded r = 1.6640
peak x = 0.6001; corrected absorbance = 0.5088
peak x without blank correction = 0.6140
at peak: c_M = 20.00, c_L = 30.00 umol/L
at peak: free M = 4.12, free L = 7.39 umol/L
at peak: ML = 9.13, ML2 = 6.74 umol/L
bound L per complexed M at peak = 1.425
x, ML (umol/L), ML2 (umol/L), corrected absorbance:
  0.1    4.33    0.15  0.1148
  0.2    7.86    0.65  0.2237
  0.3   10.38    1.56  0.3244
  0.4   11.64    2.92  0.4126
  0.5   11.30    4.75  0.4800
  0.6    9.13    6.74  0.5088
  0.7    5.76    7.83  0.4696
  0.8    2.85    6.75  0.3519
  0.9    1.06    3.84  0.1864
control without ML2: peak x = 0.5000
control without ML: peak x = 0.6667
same solutions, only ML absorbs: x = 0.4311
same solutions, r = 0.6224: x = 0.5000
same solutions, r = 1: x = 0.5425
same solutions, r = 2: x = 0.6188
same solutions, r = 4.1739: x = 0.6667
same solutions, only ML2 absorbs: x = 0.7041
C = 5 umol/L: peak x = 0.5476
C = 50 umol/L: peak x = 0.6001
C = 500 umol/L: peak x = 0.6354
high-C limit for r = 1.2: formula 0.6019
  direct search at high C: 0.6019
buffer = 10 mmol/L; max pH drop = 0.0039
peak shift from pH drop = -0.00021
temperature +2 K, -40 kJ/mol per step:
  peak shift = -0.00212
ligand purity 95 %: peak shift = +0.0072
K1 and K2 each halved or doubled:
  peak x from 0.5635 to 0.6284
salt 0.1 mol/L: log10 K change below 3.8e-04
MnOH+/Mn2+ at pH 8, pK 10.6: 0.0025
within 0.002 absorbance of top:
  x from 0.576 to 0.624
verified
```
